# Adsorbed entropy and coverage of a precursor from the Campbell-Sellers correlation

## Question

I am stuck on an exercise about a precursor molecule held weakly on an oxide before it reacts. The gas entropy is 400 J/mol/K at 400 K and 1 bar. I am asked to estimate the entropy of the adsorbed molecule with the Campbell-Sellers correlation, which I have as

$$S_{\rm ad}=0.70\,S_{\rm gas}-3.3\,R,$$

and then to find the coverage at 0.10 Torr. The other data are a mass of 120 u, an enthalpy of 0.90 eV released on adsorption, and a footprint of 0.40 nm² per molecule.

I tried to check the correlation with a physical picture. If the molecule slides freely on the surface, it should lose one of its three translations. I get about 58 J/mol/K for that loss, so about 342 J/mol/K should remain. The correlation gives much less. Which number should I use, and at what coverage does the adsorbed entropy apply?

## Answer

Use the correlation for the estimate. Your picture is a useful comparison, but it leaves all rotations and internal motions as free as they were in the gas. The coverage question matters too, because an adsorbed entropy has no definite value until a surface density is named.

### The estimate

The correlation is an empirical line for molecules that adsorb intact and desorb intact. Both entropies refer to the same temperature, and the gas is at 1 bar. Substitution gives

$$S_{\rm ad}=0.70\times400-3.3\times8.314=280.0-27.4=252.6\ \text{J/mol/K},$$

or about 253 J/mol/K. Per molecule this is 2.62 meV/K. The entropy lost on adsorption is

$$D=S_{\rm gas}-S_{\rm ad}=0.30\,S_{\rm gas}+3.3R=147.4\ \text{J/mol/K}=17.73\,R.$$

The molecule therefore loses about 37% of its gas entropy.

The scatter of the data about the line is roughly $2R$, or 17 J/mol/K. Rounding in the coefficients could add $0.005\times400+0.05\times8.314=2.4$ J/mol/K. A fair statement of the result is $250\pm20$ J/mol/K; I keep 252.6 below so that the arithmetic can be followed.

### Which surface density?

I use atomic units in the algebra, so $\hbar=1$ and $h=2\pi$, but keep Boltzmann's constant $k$. The thermal wavelength is

$$\Lambda=\frac{h}{\sqrt{2\pi mkT}}=\left(\frac{2\pi}{mkT}\right)^{1/2}.$$

For $N$ molecules moving freely in $d$ dimensions in a box of edge $L$, the one-molecule partition function is $q=(L/\Lambda)^d$. Dividing $q^N$ by $N!$ for identical molecules and using Stirling's formula gives the free energy $F=-NkT[\ln(q/N)+1]$. Since $q\propto T^{d/2}$, differentiation gives

$$\frac{S}{N}=-\frac1N\frac{\partial F}{\partial T}=k\left[\ln\frac qN+1+\frac d2\right].$$

In three dimensions at pressure $p_0=1$ bar, the volume per molecule is $kT/p_0$. In two dimensions at density $n$, the area per molecule is $1/n$. Hence

$$s_{3D}=k\left[\ln\frac{kT}{p_0\Lambda^3}+\frac52\right],\qquad
s_{2D}=k\left[\ln\frac1{n\Lambda^2}+2\right].$$

The second formula shows the difficulty: $s_{2D}$ depends on $n$. "Losing one translation" means losing one third of the translational entropy at one particular density. I adopt that density, $n_0$, as the reference for the correlation. This is a convention, and its effect is given below. Setting $s_{2D}=\frac23s_{3D}$ gives

$$-\ln n_0-2\ln\Lambda+2=\frac23\ln\frac{kT}{p_0}-2\ln\Lambda+\frac53.$$

The wavelength cancels, and with it the mass:

$$n_0=e^{1/3}\left(\frac{p_0}{kT}\right)^{2/3}.$$

At 400 K, $kT/p_0=55.2$ nm³, so $n_0=1.396\times(55.2)^{-2/3}=0.096$ nm⁻². Multiplying by the footprint $a=0.40$ nm² gives a reference coverage $\theta_0=n_0a=0.0385$. With this convention, the 253 J/mol/K is assigned to a dilute layer.

For a dilute layer the entropy per mole changes by $-R\ln(n/n_0)$. Carried on to a full layer, this lowers it by $R\ln(1/0.0385)=27$ J/mol/K. That is only a measure of size, since a full layer is not an ideal gas. It does show that the choice of reference can matter more than the scatter of the correlation.

### Why your picture gives more entropy

The translational entropy of this gas is 174.7 J/mol/K, and one third is 58.2 J/mol/K, as you found. The factor 0.70 looks like the two thirds in your argument, but it multiplies the total gas entropy, including rotation and internal motion. Your two thirds applies to translation alone.

Your picture also needs one addition. The lost motion normal to the surface becomes a vibration, which has entropy of its own. For a mode of energy $\omega$ and $x=\omega/kT$, the partition function is $Z=e^{-x/2}/(1-e^{-x})$ and the mean energy is $u=\omega[\frac12+1/(e^x-1)]$. From $s=u/T+k\ln Z$ the zero-point terms cancel, leaving

$$s_{\rm vib}=k\left[\frac{x}{e^x-1}-\ln(1-e^{-x})\right].$$

I take a soft mode of 5 meV as an assumed value. With $kT=34.5$ meV this gives 24.4 J/mol/K. The mobile picture then predicts

$$400-58.2+24.4\approx366\ \text{J/mol/K},$$

which is 114 J/mol/K above the correlation.

Now take the opposite case, a molecule bound to a site. All three translations become vibrations, but there is also entropy in the choice of sites. For $N$ molecules on $M$ sites, the number of arrangements is $M!/[N!(M-N)!]$. With $\theta=N/M$, Stirling's formula gives

$$\frac{s_{\rm site}}k=-\frac{\theta\ln\theta+(1-\theta)\ln(1-\theta)}{\theta}.$$

If one site has the area of one footprint, $\theta_0=0.0385$ gives $s_{\rm site}/k=4.24$, or 35.2 J/mol/K. The site-bound picture predicts

$$400-174.7+3\times24.4+35.2\approx334\ \text{J/mol/K}.$$

This is still 81 J/mol/K above the correlation, well outside its scatter. For sideways motion, 5 meV is in fact a stiff choice. In a cosine potential with sites $d=0.63$ nm apart, it implies a barrier $m\omega^2d^2/2\pi^2\approx1.5$ eV, more than the binding itself. Softer sideways modes would carry more entropy and widen the gap. With 5 meV modes, the loss of free translation does not account for the estimate. Hindered rotation and restricted internal motion are natural candidates for the rest, but the correlation does not identify them.

The conclusion depends on the mode energy. If the three vibrations were so stiff that they carried no entropy, the site-bound value would fall to $400-174.7+35.2=260.5$ J/mol/K, which agrees with the correlation within its scatter. Such stiffness is out of reach for this molecule, however. Even to come within the scatter, the three modes would need energies of about 80 meV. For a mass of 120 u the force constant $m\omega^2$ would then be about 3000 N/m, above the roughly 1900 N/m of the triple bond in carbon monoxide. If the correlation holds for this weakly held molecule, part of the entropy must be lost from rotation or internal motion.

### From entropy to coverage

At equilibrium the chemical potentials of gas and adsorbed molecules are equal. Let $h_{\rm gas}$ and $h_{\rm ad}$ be enthalpies per molecule, and write the entropies per molecule as $S/N_A$. The chemical potentials are

$$\mu_{\rm gas}=h_{\rm gas}-T\frac{S_{\rm gas}}{N_A}+kT\ln\frac p{p_0},$$

$$\mu_{\rm ad}=h_{\rm ad}-T\frac{S_{\rm ad}}{N_A}+kT\ln\frac n{n_0}.$$

The logarithms have positive signs because compression lowers the entropy, and entropy enters $\mu$ with a minus sign. The adsorbed enthalpy is the energy plus the spreading pressure times the area per molecule; for a dilute layer this second term is $kT$. I take the given 0.90 eV to be $Q=h_{\rm gas}-h_{\rm ad}$ in this sense. Equating the two lines and dividing by $kT$ gives

$$\ln\frac n{n_0}=\ln\frac p{p_0}+\frac Q{kT}-\frac DR.$$

Binding raises the coverage, while the entropy loss lowers it. For 0.10 Torr, $p/p_0=1.333\times10^{-4}$, so

$$\ln\frac n{n_0}=-8.92+26.11-17.73=-0.54.$$

Thus $n=0.0962\,e^{-0.54}=0.056$ nm⁻², and

$$\theta=na=0.0558\times0.40=0.022.$$

About 2% of the surface is covered. In energy terms, the entropy loss costs $TD/N_A=0.61$ eV, which takes back about two thirds of the 0.90 eV gained by binding. The low pressure costs a further $8.92\,kT=0.31$ eV, so the two sides nearly balance.

At fixed temperature, $n$ is proportional to $p$ in this dilute regime. The formula has no saturation, so it fails when molecules begin to crowd one another. The first correction follows from the spreading pressure $\Pi=kT(n+B_2n^2)$. At fixed temperature $d\mu=d\Pi/n$, so

$$d\mu=kT\left(\frac{dn}n+2B_2\,dn\right).$$

Integration adds $2B_2n$ to $\ln n$. For hard discs of diameter $b$, $B_2=\frac12\pi b^2$. Their footprint is $a=\pi b^2/4$, so $B_2=2a$ and

$$\theta\,e^{4\theta}=\theta_{\rm ideal}.$$

With $\theta_{\rm ideal}=0.0223$ the solution is $\theta=0.0206$, which is 8% below the ideal value. Excluded area is a small correction here. Attraction between the molecules, which this model leaves out, acts in the opposite direction and can outweigh it.

### How uncertain is the coverage?

The entropy stands in an exponent. A scatter of $2R$ changes the ideal coverage by a factor $e^2=7.4$ either way, from 0.003 to 0.16. At the upper end $4\theta$ is no longer small, and the ideal formula overestimates the coverage. An error of 0.05 eV in $Q$ gives a factor $e^{0.05/0.0345}=4.3$. Both effects are far larger than the 8% from excluded area, so the coverage is known to an order of magnitude at best. This holds for the adopted reference density. If the same entropy were assigned to a denser layer, the ideal coverage would rise in proportion to $n_0$. For a half-filled layer the factor would be $0.5/0.0385=13$, which is more than the scatter gives and takes the result beyond the range of the ideal formula.

There is also a question of temperature. The correlation rests mainly on desorption measured at rates of about one per second. To see where this molecule reaches that rate, use detailed balance: at equilibrium, desorption equals arrival from the gas. The arrival rate per area is the gas density times the mean of the positive normal velocity:

$$J=\frac p{kT}\int_0^\infty v\sqrt{\frac m{2\pi kT}}\,e^{-mv^2/2kT}dv
=\frac p{\sqrt{2\pi mkT}}.$$

If every arriving molecule sticks, the desorption rate per adsorbed molecule is

$$r=\frac Jn=\frac{p_0}{n_0\sqrt{2\pi mkT}}\,e^{D/R-Q/kT}.$$

The pressure has cancelled, as it should in the dilute limit. At 400 K this gives $r=2.9\times10^6$ s⁻¹, a mean stay of about 0.35 µs. With $D$ and $Q$ held fixed, the rate falls to one per second at 255 K. Using the correlation at 400 K is therefore an extrapolation for this molecule.

A classical model shows how the entropy loss of a given layer changes with temperature. A rigid gas molecule has heat capacity $\frac52k$ from translation at constant pressure and $\frac32k$ from rotation. If all six motions become soft vibrations on the surface, they contribute about $6k$. The adsorbed state then has about $2k$ more heat capacity than the gas. Between 255 and 400 K, at fixed surface density, the entropy loss shrinks by

$$2R\ln\frac{400}{255}\approx7\ \text{J/mol/K}.$$

This is only part of the error of the extrapolation. The loss given by the correlation, $0.30\,S_{\rm gas}+3.3R$, grows with temperature because $S_{\rm gas}$ grows, while the loss in the model shrinks. For the rigid molecule $S_{\rm gas}$ rises by $4R\ln(400/255)\approx15$ J/mol/K, so the correlation's loss rises by about 4.5 J/mol/K. The reference density also falls as $T^{-2/3}$, which raises the model's adsorbed entropy at that density by a further $\frac23R\ln(400/255)\approx2.5$ J/mol/K. Together the two losses differ by about 14 J/mol/K at 400 K. Internal vibrations make $S_{\rm gas}$ rise faster and widen the gap. If they have a heat capacity of 100 J/mol/K, an assumed value, and adsorption leaves them unchanged, they add $0.30\times100\ln(400/255)\approx14$ J/mol/K, and the gap exceeds the scatter.

The 7 J/mol/K should not be put into the coverage formula alone, because $Q$ changes too. The adsorbed enthalpy defined above includes the spreading-pressure term $kT$, so at fixed density it rises by $6k+k=7k$ per kelvin, against $4k$ for the gas. Hence $Q$ falls by $3k\times145\ \text{K}=0.037$ eV. The entropy change adds about 0.9 to the exponent, and the change in $Q$ removes about 1.1, so these two nearly cancel. The rise of the correlation's own loss is not cancelled, so on this account the coverage found here is more likely too low than too high.

### Comparison with a real precursor

The mass, temperature and pressure are roughly in the regime of diethylzinc in atomic layer deposition. The gas entropy is the value set by your exercise, and the binding enthalpy is an assumed value for an intact molecule, not a measured one. The coverage is very sensitive to it: binding weaker by 0.2 eV at the same entropy would reduce the ideal coverage about 330 times.

The assumption that a real process breaks is reversible adsorption. Diethylzinc reacts with surface hydroxyl groups and leaves fragments that do not desorb as the original molecule. The 2% then refers only to the weakly held state on unreacted surface, and only if reaction is much slower than desorption. If each held molecule reacts at a rate $k_{\rm r}$, the steady balance $J=n(r+k_{\rm r})$ lowers its density by the factor $r/(r+k_{\rm r})$. Reacted species can accumulate until reactive sites or space run out. If space were the limit and each fragment kept the 0.40 nm² footprint, the ceiling would be 2.5 nm⁻² for shapes that fill the plane, about 45 times the density found here, and about 9% lower for close-packed discs. The equilibrium formula cannot predict where below that ceiling the reaction stops.

For your exercise, I would answer $S_{\rm ad}\approx253$ J/mol/K with a scatter of about 17 J/mol/K, state the dilute reference density, and give the coverage of the intact molecule as about 0.02, uncertain by a factor of ten or more. The numerical output below lists the values at higher precision.

## Calculated quantities

```
Gas entropy, input: 400.0 J/mol/K
Correlation slope, input: 0.70
Correlation offset, input: 3.3 R
Gas constant R: 8.314 J/mol/K
Slope times gas entropy: 280.0 J/mol/K
Offset term: 27.4 J/mol/K
Adsorbed entropy: 252.6 J/mol/K
Adsorbed entropy per molecule: 2.618 meV/K
Entropy loss: 147.4 J/mol/K
Entropy loss over R: 17.73
Lost fraction of gas entropy: 36.9 %
Rough scatter, input: 2.0 R
Rough scatter: 16.6 J/mol/K
Effect of coefficient rounding: 2.4 J/mol/K
Temperature, input: 400 K
Pressure, input: 0.10 Torr
Molecular mass, input: 120 u
Adsorption enthalpy released, input: 0.90 eV
Footprint, input: 0.40 nm2
Surface mode energy, input: 5.0 meV
Free-energy cost T times loss: 0.611 eV
Gas translational entropy: 174.7 J/mol/K
One third of translational entropy: 58.2 J/mol/K
Entropy of one surface vibration: 24.4 J/mol/K
Site entropy at reference density: 35.2 J/mol/K
Mobile picture, adsorbed entropy: 366.1 J/mol/K
Site-bound picture, adsorbed entropy: 333.7 J/mol/K
Mobile picture minus correlation: 113.6 J/mol/K
Site-bound picture minus correlation: 81.1 J/mol/K
Reference density: 0.0962 per nm2
Reference coverage: 0.0385
Adsorbed density, ideal: 0.0558 per nm2
Coverage, ideal: 0.0223
Coverage with excluded area: 0.0206
Excluded-area reduction: 7.9 %
Coverage factor from scatter: 7.39
Ideal coverage, low end of scatter: 0.0030
Ideal coverage, high end of scatter: 0.1649
Enthalpy error considered, input: 0.05 eV
Coverage factor from enthalpy error: 4.27
Desorption rate at use temperature: 2.87e+06 1/s
Temperature for one desorption per second: 255.3 K
Heat capacity change, classical model: 1.99 k
Entropy-loss change between these temperatures: -7.4 J/mol/K
Entropy drop, reference to full layer, ideal: 27.1 J/mol/K
```
